# Iron-boron binding in silicon from screened point charges: test program

```python
# Result under test: the binding energy of a positive interstitial iron ion and
# a negative substitutional boron ion in silicon, estimated as
#     E(r) = e^2 / (4 pi eps0 eps_r r),
# at the nearest (sqrt(3) a/4) and next-nearest (a/2) tetrahedral sites.
# a: lattice constant, eps_r: static dielectric constant, r: ion distance.
# Corrections sized: short-range screening, displacement of iron, screening by
# holes, and the charge state of isolated iron. Energies in eV, lengths in nm.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import minimize_scalar

a = 0.5431             # nm, silicon
eps_r = 11.7           # silicon, static
temperature = 300.0    # K
holes = 1e16           # cm^-3
measured = 0.6         # eV, rough measured binding energy
barrier = 0.7          # eV, rough migration barrier of interstitial iron
donor_level = 0.4      # eV above valence band, rough level of iron
hole_mass = 1.1        # rough density-of-states mass, electron masses
kT = sc.k * temperature / sc.e
coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9   # eV nm, vacuum


def binding(r):
    return coulomb / (eps_r * r)


# --- Geometry: tetrahedral sites found as the largest voids of the lattice ---
fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
basis = np.vstack([fcc, fcc + 0.25])


def repeat(points, n):
    cells = np.array([[i, j, k] for i in range(-n, n + 1)
                      for j in range(-n, n + 1) for k in range(-n, n + 1)])
    return (points[None, :, :] + cells[:, None, :]).reshape(-1, 3)


atoms = repeat(basis, 1)
grid = np.array([[i, j, k] for i in range(8)
                 for j in range(8) for k in range(8)]) / 8
void = np.linalg.norm(grid[:, None] - atoms[None], axis=2).min(axis=1)
voids = grid[void > void.max() - 1e-9]
sites = repeat(voids, 2)
site_r = np.linalg.norm(sites, axis=1)
shell_r, shell_n = np.unique(np.round(site_r, 9), return_counts=True)
r1, r2, r3 = np.sqrt(3) / 4 * a, a / 2, np.sqrt(11) / 4 * a
assert len(voids) == len(basis)
assert np.allclose(shell_r[:3] * a, [r1, r2, r3], atol=1e-8)
assert list(shell_n[:3]) == [4, 6, 12]
atom_r = np.linalg.norm(atoms, axis=1)
bonds = atoms[np.abs(atom_r - np.sqrt(3) / 4) < 1e-9]
near = sites[np.abs(site_r - np.sqrt(3) / 4) < 1e-9]
assert len(bonds) == 4
assert all(np.any(np.all(np.isclose(-b, near), axis=1)) for b in bonds)
hops = np.linalg.norm(sites - near[0], axis=1)
hop = hops[hops > 1e-9].min() * a
assert abs(hop - r1) < 1e-9

# --- Coulomb energy from the cross term of the field energy ---
# Shells of radius r about one charge; s is the distance to the other charge,
# all lengths in units of the separation.


def shell_term(r):
    return quad(lambda s: ((r * r - 1) / s**2 + 1) / (2 * r * r),
                abs(r - 1), r + 1, limit=200)[0]


node, weight = np.polynomial.legendre.leggauss(40)
t, w = (node + 1) / 2, weight / 2
overlap = sum(wi * (shell_term(ti) + shell_term(1 / ti) / ti**2)
              for ti, wi in zip(t, w))
eps = sc.epsilon_0 * eps_r
field_energy = (eps * (sc.e / (4 * np.pi * eps))**2 * 2 * np.pi
                * overlap / (r1 * 1e-9) / sc.e)
E1, E2, E3 = binding(r1), binding(r2), binding(r3)
assert abs(field_energy / E1 - 1) < 1e-5

# --- Two configurations: Boltzmann sum over the sites that were found ---
split = E1 - E2
ratio = 1.5 * np.exp(-split / kT)
site_weight = np.exp((binding(site_r * a) - E1) / kT)
in1 = np.abs(site_r * a - r1) < 1e-6
in2 = np.abs(site_r * a - r2) < 1e-6
in3 = np.abs(site_r * a - r3) < 1e-6
assert abs(site_weight[in2].sum() / site_weight[in1].sum() / ratio - 1) < 1e-6
assert abs(split / E1 - (1 - np.sqrt(3) / 2)) < 1e-12
ratio3 = site_weight[in3].sum() / site_weight[in1].sum()

# --- Short-range screening, atomic units inside this part ---
bohr = sc.physical_constants['Bohr radius'][0] * 1e9
density = 32 / (a / bohr)**3            # four valence electrons per atom
k_fermi = (3 * np.pi**2 * density)**(1 / 3)
q_tf2 = 4 * k_fermi / np.pi
plasma2 = 4 * np.pi * density


def screened(r_nm, alpha):
    """r V(r) for unit charges, closed form; the bulk limit is 1/eps_r."""
    r = r_nm / bohr
    c0, c1, c2 = eps_r / (eps_r - 1), alpha / q_tf2, 1 / (4 * plasma2)
    s = (c1 + np.sqrt(complex(c1**2 - 4 * c0 * c2))) / (2 * c2)
    wave = np.conj(s) * np.exp(-np.sqrt(s) * r)
    return 1 / eps_r - (1 - 1 / eps_r) * wave.imag / s.imag


def screened_integral(r_nm, alpha):
    """The same quantity from the Fourier integral of 1/eps(k)."""
    r = r_nm / bohr

    def induced(k):
        chi = 1 / (1 / (eps_r - 1) + alpha * k**2 / q_tf2
                   + k**4 / (4 * plasma2))
        return (1 / (1 + chi) - 1) * r * np.sinc(k * r / np.pi)
    return 1 + 2 / np.pi * quad(induced, 0, 60, limit=500)[0]


short = {}
for alpha in (1.0, 1.5):
    for r in (r1, r2):
        value = screened(r, alpha)
        assert abs(value - screened_integral(r, alpha)) < 1e-6
        short[alpha, r] = coulomb * value / r
    assert short[alpha, r1] > short[alpha, r2]
    assert abs(short[alpha, r1] / E1 - 1) < 0.15

# --- Displacement of iron towards boron in a cosine site potential ---
force = E1 / r1
stiffness = 2 * np.pi**2 * barrier / hop**2
gain = force**2 / (2 * stiffness)
shift = force / stiffness
best = minimize_scalar(
    lambda x: barrier / 2 * (1 - np.cos(2 * np.pi * x / hop))
    - binding(r1 - x) + E1, bounds=(0, 0.05), method='bounded',
    options={'xatol': 1e-9})
# The linear-force formula omits the growth of the force, about a tenth.
assert abs(-best.fun / gain - 1) < 0.15

# --- Screening by holes: finite differences for u = r * potential ---
p_si = holes * 1e6
debye = np.sqrt(eps * sc.k * temperature / (sc.e**2 * p_si)) * 1e9
hole_loss = E1 * (1 - np.exp(-r1 / debye))
n, length = 20000, 20.0
h = length / n
bands = np.ones((3, n - 1))
bands[1] = -2 - h * h
rhs = np.zeros(n - 1)
rhs[0] = -1.0
u = np.concatenate([[1.0], solve_banded((1, 1), bands, rhs), [0.0]])
u_r1 = np.interp(r1 / debye, np.linspace(0, length, n + 1), u)
assert abs(E1 * (1 - u_r1) / hole_loss - 1) < 1e-3

# --- Charge state of isolated iron ---
mass = hole_mass * sc.m_e
n_valence = 2 * (mass * sc.k * temperature / (2 * np.pi * sc.hbar**2))**1.5
fermi = kT * np.log(n_valence / p_si)
dos = (2 * mass / sc.hbar**2)**1.5 / (2 * np.pi**2)
count = dos * (sc.k * temperature)**1.5 * quad(
    lambda x: np.sqrt(x) / (1 + np.exp(x + fermi / kT)), 0, 60)[0]
assert abs(count / p_si - 1) < 1e-3
neutral = np.exp((fermi - donor_level) / kT)

# --- Values that would reproduce the rough measured energy ---
r_fit = coulomb / (eps_r * measured)
eps_fit = coulomb / (measured * r1)

print(f"lattice constant                     {a:.4f} nm")
print(f"dielectric constant                  {eps_r:.1f}")
print(f"temperature                          {temperature:.0f} K")
print(f"thermal energy kT                    {kT:.5f} eV")
print(f"hole density                         {holes:.1e} cm^-3")
print(f"e^2/(4 pi eps0)                      {coulomb:.5f} eV nm")
print(f"sites in shells 1, 2, 3              {shell_n[:3]}")
print(f"distance, nearest site               {r1:.4f} nm")
print(f"distance, next-nearest site          {r2:.4f} nm")
print(f"distance, third shell                {r3:.4f} nm")
print(f"unscreened energy, nearest           {coulomb / r1:.3f} eV")
print(f"binding energy, nearest              {E1:.4f} eV")
print(f"  same from field-energy integral    {field_energy:.4f} eV")
print(f"binding energy, nearest              {E1 * sc.e * 1e19:.3f} e-19 J")
print(f"binding energy, next-nearest         {E2:.4f} eV")
print(f"binding energy, third shell          {E3:.4f} eV")
print(f"splitting nearest/next-nearest       {split:.4f} eV")
print(f"population next-nearest/nearest      {ratio:.4f}")
print(f"population third shell/nearest       {ratio3:.2e}")
print(f"measured binding energy (rough)      {measured:.1f} eV")
print(f"shortfall of estimate                {measured - E1:.3f} eV")
print(f"shortfall / measured                 {100 * (1 - E1 / measured):.1f} %")
print(f"distance that would give measured    {r_fit:.4f} nm")
print(f"inward shift this needs              {r1 - r_fit:.4f} nm")
print(f"dielectric constant that would do it {eps_fit:.2f}")
print(f"valence electron density             {density:.5f} bohr^-3")
print(f"Fermi wave number                    {k_fermi:.4f} bohr^-1")
print(f"Thomas-Fermi wave number             {np.sqrt(q_tf2):.4f} bohr^-1")
print(f"plasma energy                        {np.sqrt(plasma2):.4f} hartree")
for alpha in (1.0, 1.5):
    e1, e2 = short[alpha, r1], short[alpha, r2]
    print(f"alpha={alpha}: nearest                   {e1:.4f} eV")
    print(f"alpha={alpha}: next-nearest              {e2:.4f} eV")
    print(f"alpha={alpha}: splitting                 {e1 - e2:.4f} eV")
    print(f"alpha={alpha}: change of nearest         {100*(e1/E1-1):+.1f} %")
print(f"migration barrier of iron (rough)    {barrier:.1f} eV")
print(f"force on iron at nearest site        {force:.3f} eV/nm")
print(f"stiffness of the site                {stiffness:.1f} eV/nm^2")
print(f"displacement, linear formula         {shift:.4f} nm")
print(f"energy gain, linear formula          {gain:.4f} eV")
print(f"displacement, full minimisation      {best.x:.4f} nm")
print(f"energy gain, full minimisation       {-best.fun:.4f} eV")
print(f"Debye length of holes                {debye:.1f} nm")
print(f"loss of binding by hole screening    {hole_loss:.4f} eV")
print(f"hole mass (rough)                    {hole_mass:.1f} electron masses")
print(f"valence-band effective density       {n_valence * 1e-6:.2e} cm^-3")
print(f"Fermi level above valence band       {fermi:.3f} eV")
print(f"iron donor level (rough)             {donor_level:.1f} eV")
print(f"neutral/positive isolated iron       {neutral:.1e}")
print("tests ok")
```

Running it gives:

```
lattice constant                     0.5431 nm
dielectric constant                  11.7
temperature                          300 K
thermal energy kT                    0.02585 eV
hole density                         1.0e+16 cm^-3
e^2/(4 pi eps0)                      1.43996 eV nm
sites in shells 1, 2, 3              [ 4  6 12]
distance, nearest site               0.2352 nm
distance, next-nearest site          0.2716 nm
distance, third shell                0.4503 nm
unscreened energy, nearest           6.123 eV
binding energy, nearest              0.5233 eV
  same from field-energy integral    0.5233 eV
binding energy, nearest              0.838 e-19 J
binding energy, next-nearest         0.4532 eV
binding energy, third shell          0.2733 eV
splitting nearest/next-nearest       0.0701 eV
population next-nearest/nearest      0.0996
population third shell/nearest       1.89e-04
measured binding energy (rough)      0.6 eV
shortfall of estimate                0.077 eV
shortfall / measured                 12.8 %
distance that would give measured    0.2051 nm
inward shift this needs              0.0300 nm
dielectric constant that would do it 10.21
valence electron density             0.02960 bohr^-3
Fermi wave number                    0.9570 bohr^-1
Thomas-Fermi wave number             1.1039 bohr^-1
plasma energy                        0.6099 hartree
alpha=1.0: nearest                   0.4831 eV
alpha=1.0: next-nearest              0.4238 eV
alpha=1.0: splitting                 0.0592 eV
alpha=1.0: change of nearest         -7.7 %
alpha=1.5: nearest                   0.5593 eV
alpha=1.5: next-nearest              0.4595 eV
alpha=1.5: splitting                 0.0998 eV
alpha=1.5: change of nearest         +6.9 %
migration barrier of iron (rough)    0.7 eV
force on iron at nearest site        2.225 eV/nm
stiffness of the site                249.8 eV/nm^2
displacement, linear formula         0.0089 nm
energy gain, linear formula          0.0099 eV
displacement, full minimisation      0.0098 nm
energy gain, full minimisation       0.0108 eV
Debye length of holes                40.9 nm
loss of binding by hole screening    0.0030 eV
hole mass (rough)                    1.1 electron masses
valence-band effective density       2.90e+19 cm^-3
Fermi level above valence band       0.206 eV
iron donor level (rough)             0.4 eV
neutral/positive isolated iron       5.5e-04
tests ok
```
